# Why a Foil's Faces Weaken the Bulk-Plasmon Loss: The Begrenzung Term: a numerical check

```python
"""
Begrenzung (boundary) effect in the energy loss of a fast electron crossing a foil.
Result under test, nonretarded, normal incidence, foil of thickness d in vacuum:
  P(q,w) = C/K^4 * { (K^2 d - Se - So) Im(-1/eps)
                    + sum_s S_s Im[(eps-1)/(1+N_s(eps-1))] }
  q: in-plane wavevector, k = w/v, K^2 = q^2+k^2, C = e^2/(4 pi^3 eps0 hbar v^2)
  Se = 2q tanh(qd/2) cos^2(kd/2),  So = 2q coth(qd/2) sin^2(kd/2)
  N_e, N_o = (1 -+ exp(-qd))/2
The term -(Se+So) Im(-1/eps) is the begrenzung term.
Lengths are in nm and energies in eV unless a test uses dimensionless values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.special import k0 as bessel_k0

pi = np.pi


def surface_shares(q, k, d):
    """Squared gradient norms of the even and odd harmonic parts of exp(ikz)."""
    t = np.tanh(q * d / 2)
    return 2*q*t*np.cos(k*d/2)**2, 2*q/t*np.sin(k*d/2)**2


def depolarization(q, d):
    return -np.expm1(-q*d)/2, (1 + np.exp(-q*d))/2


def mode_formula(q, k, eps, d):
    """P/C from the derived mode formula."""
    se, so = surface_shares(q, k, d)
    ne, no = depolarization(q, d)
    K2 = q*q + k*k
    total = (K2*d - se - so)*np.imag(-1/eps)
    for s, n in ((se, ne), (so, no)):
        total = total + s*np.imag((eps - 1)/(1 + n*(eps - 1)))
    return total/K2**2


def maxwell_loss(q, k, k_light, eps, d, eps_out=1.0):
    """P/C from matching Maxwell fields; k_light = w/c, zero means no retardation."""
    q, k, k_light, eps = np.broadcast_arrays(q, k, k_light, eps)
    eps = eps.astype(complex)
    Qo = np.sqrt(q*q - eps_out*k_light**2*(1 + 1e-9j))
    Qi = np.sqrt(q*q - eps*k_light**2)
    ho, hi = -1j*q/(k*k + Qo**2), -1j*q/(k*k + Qi**2)
    x, p = np.exp(-Qi*d), np.exp(1j*k*d)
    M = np.zeros(q.shape + (4, 4), complex)
    r = np.zeros(q.shape + (4, 1), complex)
    # magnetic field continuous at the entrance face, then tangential E
    M[..., 0, 0], M[..., 0, 1], M[..., 0, 2] = 1, -1, -x
    r[..., 0, 0] = hi - ho
    M[..., 1, 0], M[..., 1, 1], M[..., 1, 2] = Qo/eps_out, Qi/eps, -Qi*x/eps
    r[..., 1, 0] = 1j*k*(hi/eps - ho/eps_out)
    # the same two conditions at the exit face
    M[..., 2, 1], M[..., 2, 2], M[..., 2, 3] = x, 1, -1
    r[..., 2, 0] = p*(ho - hi)
    M[..., 3, 1], M[..., 3, 2], M[..., 3, 3] = -Qi*x/eps, Qi/eps, Qo/eps_out
    r[..., 3, 0] = 1j*k*p*(ho/eps_out - hi/eps)
    sol = np.linalg.solve(M, r)[..., 0]
    a, b, c, g = (sol[..., i] for i in range(4))
    # work of the longitudinal field along the whole path
    work = q/eps_out*(a/(Qo - 1j*k) + g/p/(Qo + 1j*k))
    work = work + 1j*(1 - 1j*q*hi)*d/eps
    work = work + q/eps*(b*(1 - x/p)/(Qi + 1j*k) + c*(1/p - x)/(Qi - 1j*k))
    return work.real/k**2


def foil_stiffness(q, d, n):
    """Linear finite elements for the integral of f'g' + q^2 f g over the foil."""
    h = d/(n - 1)
    diag = np.full(n, 2/h + 2*q*q*h/3)
    diag[[0, -1]] /= 2
    off = np.full(n - 1, -1/h + q*q*h/6)
    return np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)


def drude(w, wp, gamma):
    return 1 - wp**2/(w*(w + 1j*gamma))


# ---- test: mode formula against matched fields, several thicknesses and media
for q, k, d, eps in ((0.3, 0.7, 2.0, -0.8 + 0.2j), (1.1, 0.4, 0.6, 0.1 + 0.3j),
                     (0.05, 1.3, 7.0, -3 + 0.5j), (2.0, 0.9, 3.0, 2.5 + 1j)):
    exact = float(maxwell_loss(q, k, 0.0, eps, d))
    assert abs(mode_formula(q, k, eps, d)/exact - 1) < 1e-8

# ---- test: thick foil, bulk + 4 surface - 1 begrenzung with weight 2q/K^4
q, k, d, eps = 1.2, 0.8, 30.0, -0.9 + 0.3j
K2 = q*q + k*k
thick = d/K2*np.imag(-1/eps) + 2*q/K2**2*(4*np.imag(-1/(eps+1)) - np.imag(-1/eps))
assert abs(thick/float(maxwell_loss(q, k, 0.0, eps, d)) - 1) < 1e-8

# ---- test: source-free modes; all but two have eps = 0 and vanish at the faces
q, d, n = 0.3, 5.0, 200
inside = foil_stiffness(q, d, n)
outside = np.zeros((n, n))
outside[0, 0] = outside[-1, -1] = q
vals, vecs = eigh(-outside, inside)
assert abs(vals[0]*np.tanh(q*d/2) + 1) < 1e-3
assert abs(vals[1]/np.tanh(q*d/2) + 1) < 1e-3
assert np.max(np.abs(vals[2:])) < 1e-9
assert np.max(np.abs(vecs[[0, -1], 2:])) < 1e-7

# ---- test: summed drive of the standing waves equals K^2 d minus surface shares
q, k, d = 0.6, 0.9, 4.0
kn = np.arange(1, 5001)*pi/d
sign = (-1.0)**np.arange(1, 5001)
overlap = kn*(1 - sign*np.exp(1j*k*d))/(kn**2 - k**2)
K2 = q*q + k*k
drive = np.sum(np.abs(K2*overlap)**2/(d/2*(q*q + kn**2)))
assert abs(drive/(K2*d - sum(surface_shares(q, k, d))) - 1) < 1e-6

# ---- test: strength at fixed q and k is that of the unbounded metal
# The upper limit 200 leaves out a relative tail of about 3e-4.
gam = 0.1


def strength(w):
    return w*float(maxwell_loss(q, k, 0.0, drude(w, 1.0, gam), d))


fsum = quad(strength, 0, 3, limit=300)[0] + quad(strength, 3, 200, limit=300)[0]
fsum_ratio = fsum/(pi/2*d/K2)
assert abs(fsum_ratio - 1) < 1e-3

# ---- test: the integrals behind the total thick-foil probabilities
assert abs(quad(lambda x: x*x/(x*x + k*k)**2, 0, np.inf)[0]*4*k/pi - 1) < 1e-7


def over_w(f):
    return quad(f, 0, 3, limit=300)[0] + quad(f, 3, 200, limit=300)[0]


beg_int = over_w(lambda w: np.imag(-1/drude(w, 1.0, gam))/w)
sur_int = over_w(lambda w: 4*np.imag(-1/(drude(w, 1.0, gam) + 1))/w)
assert abs(beg_int/(pi/2) - 1) < 1e-5 and abs(sur_int/pi - 1) < 1e-5

# ---- test: bulk-pole coefficient with retardation and with another outer medium
for k_light, eps_out in ((0.0, 1.0), (0.5, 1.0), (0.0, 3.0), (0.45, 3.0)):
    small = 1e-6
    coef = small*float(maxwell_loss(q, k, k_light, 1j*small, d, eps_out))
    assert abs(coef*K2**2/(K2*d - sum(surface_shares(q, k, d))) - 1) < 1e-4

# ---- test: parallel path, potential of a source at depth b below one face
Q, n, d_fe, eps = 1.0, 1201, 12.0, -0.7 + 0.4j
A = eps*foil_stiffness(Q, d_fe, n).astype(complex)
A[0, 0] += Q
A[-1, -1] += Q
src = np.zeros(n, complex)
src[40] = 1
b = 40*d_fe/(n - 1)
phi = np.linalg.solve(A, src)[40]
image = (1/eps + (-1/eps + 2/(eps + 1))*np.exp(-2*Q*b))/(2*Q)
assert abs(phi/image - 1) < 1e-3
kint = 2*quad(lambda y: np.exp(-2*np.hypot(y, k)*b)/(2*np.hypot(y, k)), 0, np.inf)[0]
assert abs(kint/bessel_k0(2*k*b) - 1) < 1e-6

# ================= worked example: magnesium foil, rough typical inputs =========
beam_keV, thickness, aperture_mrad = 100.0, 50.0, 2.0
density, molar_mass, valence, damping = 1.7, 24.3, 2, 0.7
oxide_nm, oxide_eps = 3.0, 3.0

hbarc = sc.hbar*sc.c/sc.e*1e9
rest = sc.m_e*sc.c**2/sc.e
lorentz = 1 + beam_keV*1e3/rest
beta = np.sqrt(1 - 1/lorentz**2)
hv = beta*hbarc
n_e = valence*density*1e6/molar_mass*sc.N_A
Ep = sc.hbar*np.sqrt(n_e*sc.e**2/(sc.epsilon_0*sc.m_e))/sc.e
Es = Ep/np.sqrt(2)
kp = Ep/hv
qc = lorentz*beta*rest/hbarc*aperture_mrad*1e-3
pref = sc.alpha/(pi**2*beta)/hv
log_term = np.log(1 + (qc/kp)**2)


def line_weights(d, qmax):
    """Small-damping probabilities: unbounded bulk, begrenzung deficit, surface."""
    q = np.geomspace(1e-6, qmax, 8000)
    lnq = np.log(q)
    K2 = q*q + kp*kp
    ring = 2*pi*q*q
    bulk = pref*pi*Ep/2*trapezoid(ring*d/K2, lnq)
    lost = pref*pi*Ep/2*trapezoid(ring*sum(surface_shares(q, kp, d))/K2**2, lnq)
    surf = 0.0
    for i, n in enumerate(depolarization(q, d)):
        es = np.sqrt(n)*Ep
        ks = es/hv
        share = surface_shares(q, ks, d)[i]
        surf += pref*trapezoid(ring*share/(q*q + ks*ks)**2*pi*Ep**2/(2*es), lnq)
    return bulk, lost, surf


thick_lost, thick_surf = pi/2*sc.alpha/beta, pi*sc.alpha/beta
_, far_lost, far_surf = line_weights(3000.0, 1e4)
assert abs(far_lost/thick_lost - 1) < 5e-3 and abs(far_surf/thick_surf - 1) < 5e-3

bulk, lost, surf = line_weights(thickness, qc)
_, lost_all, surf_all = line_weights(thickness, 1e4)
assert abs(bulk/(sc.alpha/beta*kp*thickness/2*log_term) - 1) < 1e-4
dead = pi/(2*kp*log_term)


def window(center, half):
    """Loss in an energy window: unbounded, bulk part, full, full with retardation."""
    E = np.linspace(center - half, center + half, 101)[:, None]
    q = np.geomspace(1e-4, qc, 600)[None, :]
    eps, k = drude(E, Ep, damping), E/hv
    K2 = q*q + k*k
    loss = np.imag(-1/eps)
    free = thickness/K2*loss
    part = free - sum(surface_shares(q, k, thickness))/K2**2*loss
    full = maxwell_loss(q, k, 0.0, eps, thickness)
    retarded = maxwell_loss(q, k, E/hbarc, eps, thickness)
    return [pref*trapezoid(trapezoid(2*pi*q*q*f, np.log(q[0]), axis=1), E[:, 0])
            for f in (free, part, full, retarded)]


half = 1.5
bulk_win, surf_win = window(Ep, half), window(Es, half)
assert bulk_win[1] < bulk_win[2] < bulk_win[0]

# sizes of neglected effects
kF = (3*pi**2*n_e)**(1/3)
EF = (sc.hbar*kF)**2/(2*sc.m_e)/sc.e
disp = 0.6*EF/Ep*hbarc**2/rest
screen = sc.hbar*kF/sc.m_e*sc.hbar/(Ep*sc.e)*1e9
T = np.tanh(Es/hv*oxide_nm)
Y = oxide_eps*(1 + oxide_eps*T)/(oxide_eps + T)
net = bulk - lost

print(f"beam energy {beam_keV:.0f} keV, v/c = {beta:.4f}")
print(f"foil thickness {thickness:.0f} nm, aperture {aperture_mrad:.0f} mrad")
print(f"rough inputs: density {density} g/cm3, molar mass {molar_mass} g/mol")
print(f"valence electrons per atom {valence}, rough damping {damping} eV")
print(f"electron density {n_e*1e-6:.3e} cm^-3")
print(f"bulk plasmon energy {Ep:.2f} eV, surface plasmon {Es:.2f} eV")
print(f"v/omega_p {1/kp:.2f} nm, kappa_p*d {kp*thickness:.2f}")
print(f"aperture wavevector {qc:.3f} nm^-1, ln(1+qc^2/kappa^2) {log_term:.3f}")
print(f"alpha*c/v {sc.alpha/beta:.5f}")
print(f"strength sum, foil/unbounded, test case {fsum_ratio:.5f}")
print("Line probabilities in the small-damping limit:")
print(f"  unbounded bulk, in aperture {bulk:.4f}")
print(f"  begrenzung, in aperture {-lost:.4f}; all q {-lost_all:.4f}")
print(f"  begrenzung, thick-foil formula {-thick_lost:.4f}")
print(f"  net bulk, in aperture {net:.4f}; reduction {100*lost/bulk:.2f} %")
print(f"  surface, in aperture {surf:.4f}; all q {surf_all:.4f}")
print(f"  surface, thick-foil formula {thick_surf:.4f}")
print(f"dead layer per face, all-q thick-foil deficit over in-aperture bulk {dead:.2f} nm")
print("Bulk reduction against thickness, in aperture:")
for dd in (5.0, 10.0, 20.0, 50.0, 100.0):
    w = line_weights(dd, qc)
    print(f"  d = {dd:.0f} nm: {100*w[1]/w[0]:.2f} %")
print("Bulk reduction on a path parallel to one face, depth b:")
for b in (2.0, 5.0, 10.0, 20.0):
    print(f"  b = {b:.0f} nm: {100*bessel_k0(2*kp*b)/(log_term/2):.2f} %")
print(f"Probability within +-{half} eV, finite damping, in aperture:")
for name, w in (("bulk", bulk_win), ("surface", surf_win)):
    print(f"  {name} window: unbounded {w[0]:.4f}, bulk part {w[1]:.4f}")
    print(f"    full nonretarded {w[2]:.4f}, full retarded {w[3]:.4f}")
    print(f"    retardation changes the full value by {100*(w[3]/w[2]-1):.1f} %")
print("Other neglected effects:")
print(f"  plasmon dispersion at total wavevector kappa_p {disp*kp**2:.1e} eV")
print(f"  plasmon dispersion at aperture edge {disp*qc**2:.2f} eV")
print(f"  nonlocal length v_F/omega_p {screen:.3f} nm")
print(f"  rough oxide {oxide_nm:.0f} nm, permittivity {oxide_eps:.0f}")
print(f"  single-face (half-space) surface plasmon under this oxide, q = omega_s/v: {Ep/np.sqrt(1+Y):.2f} eV")
print(f"  chance of exactly two in-aperture bulk losses {np.exp(-net)*net**2/2:.4f}")
print("tests ok")
```

Running it gives:

```
beam energy 100 keV, v/c = 0.5482
foil thickness 50 nm, aperture 2 mrad
rough inputs: density 1.7 g/cm3, molar mass 24.3 g/mol
valence electrons per atom 2, rough damping 0.7 eV
electron density 8.426e+22 cm^-3
bulk plasmon energy 10.78 eV, surface plasmon 7.62 eV
v/omega_p 10.04 nm, kappa_p*d 4.98
aperture wavevector 3.395 nm^-1, ln(1+qc^2/kappa^2) 7.058
alpha*c/v 0.01331
strength sum, foil/unbounded, test case 0.99968
Line probabilities in the small-damping limit:
  unbounded bulk, in aperture 0.2340
  begrenzung, in aperture -0.0201; all q -0.0209
  begrenzung, thick-foil formula -0.0209
  net bulk, in aperture 0.2139; reduction 8.59 %
  surface, in aperture 0.0404; all q 0.0415
  surface, thick-foil formula 0.0418
dead layer per face, all-q thick-foil deficit over in-aperture bulk 2.23 nm
Bulk reduction against thickness, in aperture:
  d = 5 nm: 58.61 %
  d = 10 nm: 41.13 %
  d = 20 nm: 24.18 %
  d = 50 nm: 8.59 %
  d = 100 nm: 4.32 %
Bulk reduction on a path parallel to one face, depth b:
  b = 2 nm: 31.67 %
  b = 5 nm: 11.99 %
  b = 10 nm: 3.26 %
  b = 20 nm: 0.32 %
Probability within +-1.5 eV, finite damping, in aperture:
  bulk window: unbounded 0.1999, bulk part 0.1827
    full nonretarded 0.1840, full retarded 0.1839
    retardation changes the full value by -0.1 %
  surface window: unbounded 0.0105, bulk part 0.0093
    full nonretarded 0.0440, full retarded 0.0441
    retardation changes the full value by 0.3 %
Other neglected effects:
  plasmon dispersion at total wavevector kappa_p 3.0e-04 eV
  plasmon dispersion at aperture edge 0.34 eV
  nonlocal length v_F/omega_p 0.096 nm
  rough oxide 3 nm, permittivity 3
  single-face (half-space) surface plasmon under this oxide, q = omega_s/v: 6.79 eV
  chance of exactly two in-aperture bulk losses 0.0185
tests ok
```
